# Why the thickness sensitivity of a finite quantum well peaks

## Definitions and conventions

A layer of thickness $L$ occupies $|z|<L/2$ between two identical barriers of height $V_0$. The electron mass is $m_w$ in the well and $m_b$ in the barriers, and $r=m_b/m_w$. Energies are measured from the bottom of the well. The bands are flat and parabolic, the interfaces are abrupt, and the in-plane momentum is zero until stated otherwise. The envelope $\psi$ and the quantity $J=\psi'/m$ are continuous at each interface, which conserves the probability current.

For the lowest level $E$, define

$$s=\frac{E}{V_0},\qquad k^2=\frac{2m_wE}{\hbar^2},\qquad \kappa^2=\frac{2m_b(V_0-E)}{\hbar^2}.$$

The quantity of interest is the fall of the level per unit increase of thickness,

$$F=-\frac{dE}{dL}.$$

Thickening the well lowers the level, so $F$ is positive. Only $L$ matters, not the position of the well, so moving one wall outward by $\delta$ has the same effect on $E$ as moving both outward by $\delta/2$.

## Why roughness scattering depends on this slope

Let one wall be displaced outward by a small amount $\Delta(\mathbf R)$ that varies with in-plane position $\mathbf R$. To first order the local level moves by $-F\Delta(\mathbf R)$. For small in-plane wavevectors this acts as an in-plane potential, whose matrix element between plane waves differing by wavevector $\mathbf q$ is $-F\Delta_{\mathbf q}$. With unequal masses, moving the wall also changes the in-plane kinetic energy, which adds a term proportional to $\mathbf k\cdot\mathbf k'$ for scattering from $\mathbf k$ to $\mathbf k'$. It is neglected here; at the peak of the GaAs-like well treated below, it reaches about 4% of $F$ for wavevectors of 0.25 nm$^{-1}$. By the golden rule the intrasubband scattering rate carries the factor $F^2$, with the roughness spectrum, the in-plane mass and the screening held fixed.

Hard walls give $E=\pi^2\hbar^2/(2m_wL^2)$, hence $F=\pi^2\hbar^2/(m_wL^3)$ and a rate factor $L^{-6}$. That law grows without limit as the layer thins. A finite barrier stops the growth and then reverses it.

## The slope for any thickness

The even ground state is $\psi=A\cos kz$ inside and $\psi=\psi_i e^{-\kappa(|z|-L/2)}$ outside. With $\theta=kL/2$, continuity of $\psi$ gives $\psi_i=A\cos\theta$. Continuity of $J$ gives $(k/m_w)A\sin\theta=(\kappa/m_b)\psi_i$. Dividing the second by the first,

$$\tan\theta=\frac{\kappa}{rk},\qquad L=\frac{2}{k}\arctan\frac{\kappa}{rk}.$$

As $E$ rises from $0$ to $V_0$, both $1/k$ and $\kappa/k$ fall, so $L$ falls steadily from infinity to zero. Every thickness $L>0$ therefore has one such ground level.

It is easiest to differentiate $L$ with respect to $s$. Write $t=\tan\theta$. Since $\kappa^2/k^2=r(1-s)/s$,

$$t^2=\frac{1-s}{rs},\qquad 2t\frac{dt}{ds}=-\frac{1}{rs^2}.$$

Define $D=1-s+rs$. Then $rs(1+t^2)=rs+1-s=D$, and

$$\frac{d\theta}{ds}=\frac{1}{1+t^2}\frac{dt}{ds}=-\frac{1}{2t\,rs^2(1+t^2)}=-\frac{1}{2tsD}.$$

Because $k\propto\sqrt s$, $dk/ds=k/(2s)$. Differentiating $L=2\theta/k$ gives

$$\frac{dL}{ds}=\frac2k\frac{d\theta}{ds}-\frac{2\theta}{k^2}\frac{k}{2s}
=-\frac{1}{2s}\left[L+\frac{2}{ktD}\right].$$

Finally $kt=\kappa/r$ and $dE=V_0\,ds$, so

$$\boxed{F=\frac{2E}{W},\qquad W=L+\frac{2r}{\kappa D}}$$

The length $W$ has a direct meaning, which normalisation reveals:

$$1=A^2\left[\frac L2+\frac{\sin\theta\cos\theta}{k}+\frac{\cos^2\theta}{\kappa}\right].$$

Using $\sin\theta=\cos\theta\,\kappa/(rk)$, the last two terms become

$$\frac{\cos^2\theta}{\kappa}\left[1+\frac{\kappa^2}{rk^2}\right]
=\frac{\cos^2\theta}{\kappa}\left[1+\frac{1-s}{s}\right]
=\frac{\cos^2\theta}{\kappa s}=\frac{r}{\kappa D},$$

where the last step uses $\cos^2\theta=1/(1+t^2)=rs/D$. Hence $1=A^2W/2$, and

$$F=E|\psi(0)|^2.$$

$W$ is the width of a hard-wall box whose ground state has the same central density. The slope is large when the electron has high energy and is also concentrated in a short length. These two demands conflict in a thin well.

## The same slope seen at the wall

Split $F=EA^2$ into $EA^2\cos^2\theta+EA^2\sin^2\theta$. The first part is $E\psi_i^2$. In the second, $E=\hbar^2k^2/(2m_w)$ and the interface value $J_i^2=k^2A^2\sin^2\theta/m_w^2$ give $\hbar^2m_wJ_i^2/2$. On the barrier side $J_i^2=\kappa^2\psi_i^2/m_b^2$, so $(V_0-E)\psi_i^2=\hbar^2m_bJ_i^2/2$. Writing $E\psi_i^2=V_0\psi_i^2-(V_0-E)\psi_i^2$ then gives

$$F=V_0\psi_i^2-\frac{\hbar^2}{2}(m_b-m_w)J_i^2.$$

For equal masses $F=V_0\psi_i^2$: a displaced wall replaces barrier by well in a thin slice, and the electron notices only in proportion to its density there. That density is

$$\psi_i^2=\frac{2}{W}\cos^2\theta=\frac{2}{W}\frac{E}{V_0}.$$

In a thick well it is small because the wave nearly has a node at the wall, $E/V_0\ll1$. In an extremely thin well the wave is almost flat across the layer, but its density is small everywhere because the state has spread far into the barriers. The wall density is greatest between these cases.

## The two limits

**Thin well.** Let $k_0^2=2m_wV_0/\hbar^2$ and take $k_0L\ll1$. Then $\theta$ is small and $\tan\theta\simeq\theta$, so $k^2L/2\simeq\kappa/r$. The energy approaches $V_0$, which lets $k^2$ be replaced by $k_0^2$:

$$\kappa\simeq\frac{m_bV_0L}{\hbar^2},\qquad
V_0-E=\frac{\hbar^2\kappa^2}{2m_b}\simeq\frac{m_bV_0^2L^2}{2\hbar^2}.$$

Also $s\to1$ and $D\to r$, so $W\to2/\kappa$, which is much longer than $L$. Therefore

$$F\simeq V_0\kappa\simeq\frac{m_bV_0^2}{\hbar^2}L .$$

The energy saturates at $V_0$ while the spread of the state grows as $1/L$. Their ratio vanishes linearly.

**Thick well.** When $E\ll V_0$, $D\to1$ and $\kappa\to\kappa_\infty=\sqrt{2m_bV_0}/\hbar$. The level condition is $\theta=\pi/2-\arctan(rk/\kappa)\simeq\pi/2-rk/\kappa_\infty$. Collecting the terms in $k$,

$$k\simeq\frac{\pi}{W},\qquad W\simeq L+\frac{2r}{\kappa_\infty},\qquad
F\simeq\frac{\pi^2\hbar^2}{m_wW^3}.$$

The hard-wall law follows only if $L\gg2r/\kappa_\infty$. This condition is demanding, because the cube magnifies the added length.

## Why there must be a peak, and where it lies

$F$ is positive and continuous, and it tends to zero at both ends. It must therefore have a maximum at a nonzero thickness. At that maximum

$$\frac{1}{F}\frac{dF}{dL}=\frac1E\frac{dE}{dL}-\frac1W\frac{dW}{dL}=0.$$

Since $dE/dL<0$, also $dW/dL<0$. The state is thus still contracting with increasing thickness at the peak of $F$; the peak is not the point of tightest confinement.

Equal masses allow a complete answer. With $r=1$, $D=1$ and $k^2+\kappa^2=k_0^2$. Together with $\kappa=k\tan\theta$ this gives $k=k_0\cos\theta$, $\kappa=k_0\sin\theta$ and $E=V_0\cos^2\theta$. Then

$$L=\frac{2\theta}{k_0\cos\theta},\qquad
W=\frac{2}{k_0}\,\frac{\theta\sin\theta+\cos\theta}{\sin\theta\cos\theta},$$

$$F=V_0k_0\frac{\sin\theta\cos^3\theta}{\theta\sin\theta+\cos\theta}.$$

$L$ rises steadily with $\theta$, so $F$ may be maximised over $\theta$. The derivative of $\theta\sin\theta+\cos\theta$ is $\theta\cos\theta$. Setting the derivative of $\ln F$ to zero gives

$$h(\theta)=\cot\theta-3\tan\theta-\frac{\theta}{1+\theta\tan\theta}=0.$$

There is one root. Differentiation gives

$$h'=-\csc^2\theta-3\sec^2\theta-\frac{1-\theta^2\sec^2\theta}{(1+\theta\tan\theta)^2}.$$

The one positive contribution is $\theta^2/(\cos\theta+\theta\sin\theta)^2$. Its denominator is at least 1, because $\cos\theta+\theta\sin\theta$ starts at 1 and increases. The contribution is therefore below $\pi^2/4<3\le3\sec^2\theta$, and $h'<0$. As $h$ runs from $+\infty$ to $-\infty$ on $0<\theta<\pi/2$, it crosses zero once. Solving numerically gives $\theta=0.477$, so

$$k_0L_{\rm peak}=1.07,\qquad F_{\rm peak}=0.291\,V_0k_0 .$$

The peak thickness scales as $1/\sqrt{mV_0}$ and the peak slope as $V_0^{3/2}\sqrt m$. A higher barrier moves the peak to a thinner layer and raises it.

## How large: a GaAs-like well

Take $V_0=0.25$ eV, $m_w=0.067$ and $m_b=0.092$ in free-electron masses, rough values typical of GaAs between Al$_{0.3}$Ga$_{0.7}$As barriers. Then $r=1.373$, $k_0=0.663$ nm$^{-1}$ and $\kappa_\infty=0.777$ nm$^{-1}$. The table uses the numerical root of the level condition. $P_b$ is the probability of finding the electron in the barriers, from the eigenstate of the same Hamiltonian on a mesh; $F_{\rm hw}$ is the hard-wall slope.

| $L$ (nm) | $E$ (meV) | $W$ (nm) | $P_b$ | $F$ (meV/nm) | $F_{\rm hw}$ (meV/nm) |
|---:|---:|---:|---:|---:|---:|
| 0.30 | 246.7 | 22.7 | 0.97 | 21.7 | 416000 |
| 0.50 | 241.1 | 14.3 | 0.93 | 33.8 | 89800 |
| 1.34 | 201.1 | 7.49 | 0.66 | 53.7 | 4670 |
| 2.00 | 167.0 | 6.91 | 0.47 | 48.3 | 1400 |
| 5.00 | 75.8 | 8.80 | 0.13 | 17.2 | 89.8 |
| 10.00 | 30.5 | 13.6 | 0.03 | 4.49 | 11.2 |
| 20.00 | 10.1 | 23.6 | 0.01 | 0.86 | 1.40 |

The maximum is at $L=1.34$ nm, where $F=2(201.1)/7.49=53.7$ meV/nm. A separate calculation, differencing mesh eigenvalues at thicknesses 1% above and below each point, also puts the peak at 1.34 nm and 53.7 meV/nm. A scan of the formula over $10^{-4}\le E/V_0\le1-10^{-6}$ finds no second turning point. The width $W$ is smallest at 2.11 nm, on the thick side of the peak as derived.

At the peak the wall density is 0.2269 nm$^{-1}$. The potential term is $250\times0.2269=56.7$ meV/nm and the mass term is $-3.0$ meV/nm, which together restore 53.7 meV/nm. With both masses set to 0.067, the peak would be at $1.0745/0.663=1.62$ nm. The heavier barrier mass moves it to a thinner layer here.

The thick-well formula is already useful at 10 nm. The added length is $2(1.373)/0.777=3.53$ nm, so $W\simeq13.5$ nm and $F\simeq11.2\,(10/13.5)^3\simeq4.5$ meV/nm, close to the full result. The hard-wall slope is 2.5 times too large there, and its square overstates the rate factor about sixfold. Thinning from 10 to 5 nm raises $F^2$ by a factor of 15, against 64 for hard walls.

## What a small slope does not promise

At 0.5 nm, $F^2$ is 0.40 of its peak value. This does not make a 0.5 nm well a good channel. The electron then spends 93% of its time in the barriers, where alloy disorder can scatter it, and it is weakly bound.

The first-order argument also needs a step $\delta$ much smaller than $L$. In the thin limit a step lowers the level by

$$\frac{m_bV_0^2}{2\hbar^2}\left[(L+\delta)^2-L^2\right]
=\frac{m_bV_0^2}{2\hbar^2}\left(2L\delta+\delta^2\right).$$

The term in $\delta^2$ survives when the slope vanishes. For a monolayer of 0.2825 nm added at the peak thickness, the level falls by 15.1 meV, and the linear estimate is 15.2 meV. The two agree closely because $dF/dL=0$ at the peak, which removes the term in $\delta^2$ there. The same monolayer, added to a well that is itself one monolayer thick, lowers the level by 8.3 meV, whereas the slope predicts 5.8 meV.

Symmetry matters too. For equal masses but barriers $V_1<V_2$, with decay constants $\kappa_1$ and $\kappa_2$, matching at the two walls gives $kL=\arctan(\kappa_1/k)+\arctan(\kappa_2/k)$. The level reaches the lower barrier edge when $\kappa_1=0$, at the thickness

$$L_c=\frac{\hbar}{\sqrt{2mV_1}}\arctan\sqrt{\frac{V_2-V_1}{V_1}}>0.$$

There $d\kappa_1/dE$ diverges as $-1/\kappa_1$, so $dL/dE$ diverges and $F$ vanishes. In an asymmetric well the slope thus reaches zero at a finite thickness, below which no bound level remains. Only for $V_1=V_2$ does this point move to $L=0$.

## Real layers

The GaAs-like peak lies at about 4.7 monolayers, where an envelope model with abrupt walls is strained and its result is an estimate. Several omissions can be sized:

- **Nonparabolicity.** Let the masses vary as $m_w(1+E/E_w)$ and $m_b[1-(V_0-E)/E_b]$, with rough gaps $E_w\simeq1.4$ eV and $E_b\simeq1.8$ eV. With these masses used both in $k,\kappa$ and in $J$, as in a two-band model, the peak moves to 1.33 nm and 53.1 meV/nm, a change of about 1%. The size depends on the matching rule: if $J$ uses the velocity masses $m_w(1+2E/E_w)$ and $m_b[1-2(V_0-E)/E_b]$ instead, the peak moves to 1.57 nm and 47.9 meV/nm.
- **In-plane motion.** An in-plane energy $\varepsilon$ in the well becomes $\varepsilon m_w/m_b$ in the barrier at the same momentum. The effective barrier falls by $\varepsilon(1-m_w/m_b)$. For $\varepsilon=k_BT$ at 300 K this is 7.0 meV, and it lowers $F$ at 1.34 nm by 4%. The in-plane mass averaged over the state is also not fixed: it rises from 0.070 at 5 nm to about 0.082 near the peak, which moves the maximum of mass times $F^2$ to about 1.3 nm.
- **Thermal escape.** The binding energy at the peak is 48.9 meV, which is $7.4\,k_BT$ at 77 K but only $1.9\,k_BT$ at 300 K. At room temperature a description with all electrons in the well is doubtful.

Real interfaces are also graded, which is not sized here. Doping and gate fields bend the bands, and this limits the flat-band results. Shifting the whole well by $\delta$ along a uniform field $\mathcal E$ changes the level by $e\mathcal E\delta$, so the slopes at the two walls differ by $e\mathcal E$. In a thick layer the electron is pressed against one wall and leaves the other. The slope at the near wall then tends to $e\mathcal E$ and no longer falls with thickness. A field of 50 kV/cm gives 5 meV/nm, already above the flat-band slope at 10 nm.

A silicon film in oxide is a different case. With rough values $V_0=3.1$ eV, $m_w=0.92$ (the confinement mass of the two-fold valleys of a (001) film) and $m_b=0.5$, the formula puts the peak at 0.18 nm, little more than one (001) atomic layer of 0.14 nm. The continuum model cannot be trusted there. For films several nanometres thick with flat bands, the model places the channel on the thick side, where thinning increases roughness scattering. Under a gate field of 0.5 MV/cm, $e\mathcal E$ is 50 meV/nm, far above the flat-band slope of about 6 meV/nm at 5 nm. For these valleys at 5 nm the field, rather than the thickness, then sets the slope. The four-fold valleys, with a confinement mass of about 0.19, have a flat-band slope of 20 meV/nm at 5 nm and 72 meV/nm at 3 nm, so for them the thickness still matters in thinner films.

## What to do about it

For a nearly symmetric well with nearly flat bands, first estimate $L_{\rm peak}\sim1/k_0$ and see on which side the design lies. The factor is 1.07 for equal masses and changes with the mass ratio; in the GaAs-like well it is 0.89, and it runs from 2.0 at $r=0.3$ through 1.5 at $r=0.54$ and 0.57 at $r=3$ to 0.39 at $r=6$, so for very unequal masses the peak should be computed. On the thick side, use $F=2E/W$, or its thick-well form when $E\ll V_0$, in place of the hard-wall slope. With the roughness spectrum, in-plane mass and screening fixed, a thicker layer then reduces the rate, as long as $F$ stays well above $e\mathcal E$. In the thick-well regime a lower barrier also reduces it at fixed thickness, because $2r/\kappa_\infty$ grows, but at the cost of confinement.

Near or below the peak, replace the slope by the level difference for the actual step height, and include barrier disorder and thermal escape. Thinning past the peak to reduce roughness scattering should be considered only if those other processes have been shown to be smaller.
